**Valence-band offset from core-level separations**

The program examines the relation $\Delta E_V = D_A - D_B - S$. Here $D_X$ is the core-to-valence-edge separation of bulk material X, $S$ is the substrate's core binding energy minus the film's at the junction, and $\Delta E_V$ is positive when the film's valence edge lies lower. It asserts symbolically that reference constants cancel and that changes in core-hole relaxation and unequal charging remain. For a one-dimensional Schrödinger junction, it asserts that the formula agrees within 0.01 eV with band edges located from eigenstate weights, for two interface dipoles, and that a bulk separation from an unstrained film fails. The output shows offsets of 1.81 and −0.49 eV by both routes, and an error of about 0.20 eV with the wrong strain state. For rough typical readings of hafnium dioxide on silicon, it gives a valence offset of 2.8 eV and a conduction offset of about 1.8 eV, with a valence-offset reading uncertainty of 0.13 eV. Further assertions compare the depth-averaging and core-hole screening formulas with numerical integration, and the error propagation with random sampling. The printed sizes of the neglected effects range from about 0.02 to 0.13 eV.

## Numerical verification

```python
"""Valence-band offset from core-level photoemission.

Result under test:  offset = D_A - D_B - S
  D_X    : core minus valence-edge binding energy of bulk X (eV)
  S      : core binding energy of A minus that of B, at the junction (eV)
  offset : valence edge of A minus valence edge of B, electron energy (eV)
A is the substrate and B the film. Each sample may have its own energy zero.
Lengths are in nm and energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def core_level_offset(d_a, d_b, separation):
    return d_a - d_b - separation


# ---- Symbolic account of what cancels and what remains ----
eps_a, eps_b, ev_a, ev_b, u_a, u_b = sp.symbols("eps_a eps_b ev_a ev_b u_a u_b")
r_a, r_b, rj_a, rj_b = sp.symbols("r_a r_b rj_a rj_b")
c_a, c_b, c_j, q_a, q_b = sp.symbols("c_a c_b c_j q_a q_b")
sym_d_a = (-eps_a - r_a + c_a) - (-ev_a + c_a)
sym_d_b = (-eps_b - r_b + c_b) - (-ev_b + c_b)
line_a = -(eps_a + u_a) - rj_a + c_j + q_a
line_b = -(eps_b + u_b) - rj_b + c_j + q_b
true_offset = (ev_a + u_a) - (ev_b + u_b)
sym_error = core_level_offset(sym_d_a, sym_d_b, line_a - line_b) - true_offset
expected_error = (rj_a - r_a) - (rj_b - r_b) - (q_a - q_b)
assert sp.expand(sym_error - expected_error) == 0

# ---- One-dimensional Schroedinger junction with core and valence bands ----
STEP = 0.0125
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
HOP = KINETIC / STEP**2
CELLS = 80


def cell_potential(depth, width, points):
    """Periodic Gaussian wells; the first point is the cell boundary."""
    x = np.arange(points) * STEP
    a = points * STEP
    return -depth * sum(np.exp(-(x - a / 2 - m * a)**2 / (2 * width**2))
                        for m in range(-3, 4))


def bulk_levels(cell, zero):
    """Core band centre and valence-band top of the infinite crystal."""
    n = len(cell)
    bands = []
    for phase in (1.0, -1.0):
        ham = np.diag(cell + zero + 2 * HOP)
        ham -= HOP * (np.eye(n, k=1) + np.eye(n, k=-1))
        ham[0, -1] -= HOP * phase
        ham[-1, 0] -= HOP * phase
        bands.append(np.linalg.eigvalsh(ham)[:2])
    bands = np.array(bands)
    return bands[:, 0].mean(), bands[:, 1].max()


def junction_levels(cell_a, cell_b, dipole, zero):
    """Core lines and valence edges of both sides from junction eigenstates."""
    v = np.concatenate([np.tile(cell_a, CELLS), np.tile(cell_b, CELLS)])[1:]
    x = np.arange(1, len(v) + 1) * STEP
    x_if = CELLS * len(cell_a) * STEP
    length_b = CELLS * len(cell_b) * STEP
    v = v + zero + dipole * 0.5 * (1 + np.tanh((x - x_if) / 0.1))
    diag = v + 2 * HOP
    off = -HOP * np.ones(len(v) - 1)
    total = 2 * CELLS
    core = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                            select_range=(0, total - 1))
    # element B has the deeper core line, so the two groups are separate
    assert core[CELLS] - core[CELLS - 1] > 1.0
    energy, psi = eigh_tridiagonal(diag, off, select="i",
                                   select_range=(total, 2 * total - 1))
    mid_a = (x > 0.25 * x_if) & (x < 0.75 * x_if)
    mid_b = (x > x_if + 0.25 * length_b) & (x < x_if + 0.75 * length_b)
    edge_a = energy[(psi[mid_a]**2).sum(axis=0) > 0.05].max()
    edge_b = energy[(psi[mid_b]**2).sum(axis=0) > 0.05].max()
    return np.median(core[CELLS:]), np.median(core[:CELLS]), edge_a, edge_b


cell_a = cell_potential(45.0, 0.060, 30)
cell_b = cell_potential(50.0, 0.055, 30)
cell_b_relaxed = cell_potential(50.0, 0.055, 32)
core_a, top_a = bulk_levels(cell_a, 3.7)
core_b, top_b = bulk_levels(cell_b, -2.2)
core_r, top_r = bulk_levels(cell_b_relaxed, 1.3)
model_d_a, model_d_b, model_d_r = top_a - core_a, top_b - core_b, top_r - core_r
model_rows = []
for dipole in (-1.5, 0.8):
    ja, jb, edge_a, edge_b = junction_levels(cell_a, cell_b, dipole, 5.1)
    model_s = jb - ja
    direct = edge_a - edge_b
    by_core = core_level_offset(model_d_a, model_d_b, model_s)
    by_relaxed = core_level_offset(model_d_a, model_d_r, model_s)
    assert abs(by_core - direct) < 0.01      # finite slab: meV-size errors
    assert abs(by_relaxed - direct) > 0.05   # wrong strain state must fail
    model_rows.append((dipole, model_s, direct, by_core, by_relaxed))
dipole_response = model_rows[0][2] - model_rows[1][2]
assert abs(dipole_response - 2.3) < 0.01

# ---- Worked example: rough values for hafnium dioxide on silicon ----
si_core, si_edge = 99.4, 0.5
ox_core, ox_edge = 18.2, 4.0
j_si, j_ox = 99.3, 17.4
gap_si, gap_ox = 1.12, 5.7
d_si, d_ox, sep = si_core - si_edge, ox_core - ox_edge, j_si - j_ox
vbo = core_level_offset(d_si, d_ox, sep)
cbo = gap_ox - gap_si - vbo
naive = ox_edge - si_edge
assert vbo > 0 and cbo > 0

# Reading errors: quadrature sum against random sampling
err_core, err_edge = 0.03, 0.08
err_vbo = np.sqrt(4 * err_core**2 + 2 * err_edge**2)
rng = np.random.default_rng(4)
nc = rng.normal(0, err_core, (4, 200000))
ne = rng.normal(0, err_edge, (2, 200000))
sampled = core_level_offset(si_core + nc[0] - si_edge - ne[0],
                            ox_core + nc[1] - ox_edge - ne[1],
                            j_si + nc[2] - j_ox - nc[3])
assert abs(sampled.std() / err_vbo - 1) < 0.01

# ---- Oxide field: depth-averaged shift of the film core line ----
film, lam_ox, field_mv_cm = 2.0, 2.0, 1.0
field = field_mv_cm * 0.1
shift_ox = field * (film / (1 - np.exp(-film / lam_ox)) - lam_ox)


def film_weight(z):
    return np.exp(-(film - z) / lam_ox)


norm = quad(film_weight, 0, film)[0]
mean_ox = quad(lambda z: field * z * film_weight(z), 0, film)[0] / norm
assert abs(mean_ox - shift_ox) < 1e-9
line_fwhm = 1.2
fwhm_to_sigma = 1 / (2 * np.sqrt(2 * np.log(2)))
line_sigma = line_fwhm * fwhm_to_sigma
depths = (np.arange(400) + 0.5) * film / 400
peak = minimize_scalar(
    lambda e: -np.sum(film_weight(depths)
                      * np.exp(-(e - field * depths)**2 / (2 * line_sigma**2))),
    bounds=(-0.5, 0.7), method="bounded", options={"xatol": 1e-8}).x
assert abs(peak - shift_ox) < 0.005

# ---- Silicon depletion under the film ----
doping_cm3, bending, lam_si, eps_si = 1e18, 0.3, 2.5, 11.7
curvature = const.e * doping_cm3 * 1e6 / (eps_si * const.epsilon_0) * 1e-18
width = np.sqrt(2 * bending / curvature)
assert abs(quad(lambda z: curvature * (width - z), 0, width)[0] - bending) < 1e-9
shift_si = 2 * bending * lam_si / width * (1 - lam_si / width)
remaining = quad(lambda z: bending * (1 - z / width)**2
                 * np.exp(-z / lam_si) / lam_si, 0, width)[0]
assert abs((bending - remaining) - shift_si) < 1e-4

# ---- Core-hole screening by the substrate ----
eps_ox, distance = 4.0, 1.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
screening = (coulomb / (4 * eps_ox * distance)
             * (eps_si - eps_ox) / (eps_si + eps_ox))


def reflected(k):
    """Match potential and displacement for one in-plane wave number."""
    incoming = np.exp(-k * distance)
    matrix = np.array([[1.0, -1.0], [eps_ox, eps_si]])
    rhs = np.array([-incoming, eps_ox * incoming])
    return np.linalg.solve(matrix, rhs)[0] * incoming


screen_num = -0.5 * coulomb / eps_ox * quad(reflected, 0, 40 / distance)[0]
assert abs(screen_num - screening) < 1e-7

# ---- Straight-line edge extrapolation of a broadened square-root edge ----
def gauss(y):
    return np.exp(-y * y / 2) / np.sqrt(2 * np.pi)


def edge_signal(x):
    return quad(lambda u: 2 * u * u * gauss(x - u * u), 0, 4)[0]


def edge_slope(x):
    return quad(lambda u: gauss(x - u * u), 0, 4)[0]


steepest = minimize_scalar(lambda x: -edge_slope(x), bounds=(-2, 3),
                           method="bounded").x
numeric_slope = (edge_signal(steepest + 1e-3) - edge_signal(steepest - 1e-3)) / 2e-3
assert abs(numeric_slope - edge_slope(steepest)) < 1e-5
intercept = steepest - edge_signal(steepest) / edge_slope(steepest)
resolution = 0.4
edge_bias = intercept * resolution * fwhm_to_sigma
assert edge_bias < 0

# ---- Gap drift between room and operating temperature ----
gap_rate_mev, warming = 0.3, 60.0
gap_drift = gap_rate_mev * 1e-3 * warming

print("1D TEST MODEL (round parameters, no real material)")
print(f"cell length A, B in junction: {30*STEP:.3f} nm; relaxed B: {32*STEP:.3f} nm")
print(f"bulk D_A, D_B, D_B relaxed: {model_d_a:.3f}, {model_d_b:.3f}, {model_d_r:.3f} eV")
for dip, s, direct, by_core, by_relaxed in model_rows:
    print(f"dipole step {dip:+.1f} eV: core separation S = {s:.3f} eV")
    print(f"  offset from eigenstate weights: {direct:.3f} eV")
    print(f"  offset from core-level formula: {by_core:.3f} eV")
    print(f"  formula with relaxed-film D_B: {by_relaxed:.3f} eV")
print(f"direct offset change between dipoles: {dipole_response:.3f} eV")
print("EXAMPLE: HfO2 on Si (rough typical inputs)")
print(f"thick Si: core {si_core:.1f}, edge {si_edge:.1f}, D {d_si:.1f} eV")
print(f"thick oxide: core {ox_core:.1f}, edge {ox_edge:.1f}, D {d_ox:.1f} eV")
print(f"junction: Si core {j_si:.1f}, Hf core {j_ox:.1f}, S {sep:.1f} eV")
print(f"junction edges: Si {j_si-d_si:.2f}, oxide {j_ox-d_ox:.2f} eV binding")
print(f"gaps: Si {gap_si:.2f}, oxide {gap_ox:.2f} eV")
print(f"valence offset: {vbo:.2f} eV")
print(f"conduction offset: {cbo:.2f} eV")
print(f"direct subtraction of bulk edges: {naive:.2f} eV")
print(f"its error against core-level route: {naive-vbo:.2f} eV")
print(f"reading errors: core {err_core:.2f}, edge {err_edge:.2f} eV")
print(f"offset uncertainty: {err_vbo:.3f} eV; sampled: {sampled.std():.3f} eV")
print("NEGLECTED EFFECTS (sizes)")
print(f"film {film:.1f} nm, attenuation length {lam_ox:.1f} nm, field {field_mv_cm:.1f} MV/cm")
print(f"oxide-field shift, mean: {shift_ox:.3f} eV")
print(f"same, peak of {line_fwhm:.1f} eV wide line: {peak:.3f} eV")
print(f"Si doping {doping_cm3:.0e} cm^-3, bending {bending:.1f} eV, permittivity {eps_si:.1f}")
print(f"Si attenuation length {lam_si:.1f} nm, depletion width {width:.1f} nm")
print(f"Si depletion shift: {shift_si:.3f} eV")
print(f"oxide electronic permittivity {eps_ox:.1f}, hole distance {distance:.1f} nm")
print(f"core-hole screening by Si: {screening:.3f} eV")
print(f"edge resolution (full width at half maximum): {resolution:.1f} eV")
print(f"extrapolated edge intercept: {intercept:.3f} standard deviations")
print(f"edge bias (negative = into the gap): {edge_bias:.3f} eV")
print(f"Si gap drift: {gap_rate_mev:.1f} meV/K x {warming:.0f} K = {gap_drift:.3f} eV")
print("all good")
```

Output:

```
1D TEST MODEL (round parameters, no real material)
cell length A, B in junction: 0.375 nm; relaxed B: 0.400 nm
bulk D_A, D_B, D_B relaxed: 22.685, 25.455, 25.251 eV
dipole step -1.5 eV: core separation S = -4.577 eV
  offset from eigenstate weights: 1.806 eV
  offset from core-level formula: 1.806 eV
  formula with relaxed-film D_B: 2.011 eV
dipole step +0.8 eV: core separation S = -2.278 eV
  offset from eigenstate weights: -0.494 eV
  offset from core-level formula: -0.493 eV
  formula with relaxed-film D_B: -0.288 eV
direct offset change between dipoles: 2.300 eV
EXAMPLE: HfO2 on Si (rough typical inputs)
thick Si: core 99.4, edge 0.5, D 98.9 eV
thick oxide: core 18.2, edge 4.0, D 14.2 eV
junction: Si core 99.3, Hf core 17.4, S 81.9 eV
junction edges: Si 0.40, oxide 3.20 eV binding
gaps: Si 1.12, oxide 5.70 eV
valence offset: 2.80 eV
conduction offset: 1.78 eV
direct subtraction of bulk edges: 3.50 eV
its error against core-level route: 0.70 eV
reading errors: core 0.03, edge 0.08 eV
offset uncertainty: 0.128 eV; sampled: 0.128 eV
NEGLECTED EFFECTS (sizes)
film 2.0 nm, attenuation length 2.0 nm, field 1.0 MV/cm
oxide-field shift, mean: 0.116 eV
same, peak of 1.2 eV wide line: 0.117 eV
Si doping 1e+18 cm^-3, bending 0.3 eV, permittivity 11.7
Si attenuation length 2.5 nm, depletion width 19.7 nm
Si depletion shift: 0.066 eV
oxide electronic permittivity 4.0, hole distance 1.0 nm
core-hole screening by Si: 0.044 eV
edge resolution (full width at half maximum): 0.4 eV
extrapolated edge intercept: -0.765 standard deviations
edge bias (negative = into the gap): -0.130 eV
Si gap drift: 0.3 meV/K x 60 K = 0.018 eV
all good
```
